# Two-frequency charge pumping with gate leakage, fixed edges and noise propagation

## What dimensions allow

A current averaged over one period is built either from a charge transferred once per period, which gives charge times frequency, or from a steady current, which gives a term independent of frequency. If nothing else depends on the frequency $f$, the measured current is

$$I(f)=Q_{\rm lin}f+I_0 .$$

Charge pumping through interface traps gives a charge per cycle, and gate tunnelling appears to give a steady current. Two frequencies $f_1<f_2$ then suggest the naive scheme

$$Q_{\rm raw}=\frac{I(f_2)-I(f_1)}{f_2-f_1}.$$

The same dimensional argument shows its weakness. With fixed pulse edges, the leakage problem contains a current and also a fixed time, the edge duration. Their product is a charge. Leakage can therefore contribute to $Q_{\rm lin}$, and no set of frequencies can separate that part from pumping. It has to be calculated from other data.

## The leakage that survives subtraction

The gate of an n-channel transistor switches between $V_L$, below the flat-band voltage $V_{FB}$, and $V_H$, above the threshold $V_T$. The edges are linear, with durations $t_r$ (rise) and $t_f$ (fall). The duty $D$ is the fraction of the period spent above half height. Source, drain and body are at the same potential, and the current is measured at the body contact. It is positive when it flows into the device, which is the direction that supplies holes for recombination in traps.

Let $I_g(V)$ be the static tunnelling current at this contact, with $I_L=I_g(V_L)$ and $I_H=I_g(V_H)$. Assume that tunnelling follows the instantaneous gate voltage. Half of each edge lies above half height, so the flat parts of the pulse last

$$t_H=\frac{D}{f}-\frac{t_r+t_f}{2},\qquad t_L=\frac{1-D}{f}-\frac{t_r+t_f}{2}.$$

On a linear edge, a time average equals a voltage average,

$$\langle I\rangle=\frac{1}{V_H-V_L}\int_{V_L}^{V_H}I_g(V)\,dV .$$

The leakage charge per period is $t_HI_H+t_LI_L+(t_r+t_f)\langle I\rangle$. Multiplying by $f$ and inserting the hold times gives

$$L(f)=DI_H+(1-D)I_L+fq_e,$$
$$q_e=(t_r+t_f)\left[\langle I\rangle-\frac{I_H+I_L}{2}\right].$$

The first two terms cancel in the subtraction and $q_e$ does not. Each edge replaces time that would otherwise be spent at the two levels, and $q_e$ is the resulting change of leakage charge. It vanishes for a leakage linear in voltage. For a convex positive leakage the edge average lies below the mean of the end values, so $q_e<0$ and the naive scheme underestimates the pumped charge.

The repaired estimator for the pumped charge per cycle is

$$Q=\frac{I(f_2)-I(f_1)}{f_2-f_1}-q_e .$$

A static current–voltage table between $V_L$ and $V_H$ supplies $q_e$. The scheme needs positive hold times, hence $f<2\min(D,1-D)/(t_r+t_f)$, and holds long enough to fill and empty the traps.

## From pumped charge to trap density

Fixed edges have a purpose: they fix the energy window that is pumped. Consider a trap at energy $E$, measured from the intrinsic level. Its electron capture rate is $\sigma_nvn$, where $\sigma_n$ is the cross-section, $v$ the thermal velocity and $n$ the electron density. In equilibrium at Fermi level $E_F$,

$$n=n_ie^{E_F/kT},\qquad \frac{1-p_{\rm occ}}{p_{\rm occ}}=e^{(E-E_F)/kT},$$

with $p_{\rm occ}$ the occupation probability and trap degeneracy factors set to one. Capture $\sigma_nvn(1-p_{\rm occ})$ must balance emission $e_np_{\rm occ}$, so

$$e_n=\sigma_nvn_ie^{E/kT},\qquad e_p=\sigma_pvn_ie^{-E/kT}.$$

The second rate, for hole emission, follows by exchanging electrons and holes.

Emission acts while the gate is between $V_{FB}$ and $V_T$, when neither carrier is abundant. Taking this interval as sharply bounded, the times are

$$t_e=t_f\frac{V_T-V_{FB}}{V_H-V_L},\qquad t_h=t_r\frac{V_T-V_{FB}}{V_H-V_L}.$$

Follow one cycle from accumulation, where the trap is empty of electrons. On the rising edge hole emission fills it with probability $1-e^{-e_pt_h}$. Inversion completes the filling and takes $e^{-e_pt_h}$ electrons from the conduction band. On the falling edge $1-e^{-e_nt_e}$ electrons return to that band. The remainder recombine with holes. The net transfer per trap is

$$e^{-e_pt_h}-\left(1-e^{-e_nt_e}\right)=e^{-e_nt_e}+e^{-e_pt_h}-1 .$$

For traps in the upper half of the gap $e_pt_h\ll1$, and the expression reduces to $e^{-e_nt_e}$. Define $E_e$ by $e_n(E_e)t_e=1$, and put $x=(E-E_e)/kT$, $y=e^x$ and $\delta=e^{-E_e/kT}\ll1$. The upper half contributes

$$kT\int_{-E_e/kT}^{\infty}e^{-e^x}dx=kT\int_\delta^\infty\frac{e^{-y}}{y}dy .$$

The upper limit may be infinite because the integrand is negligible at the band edge. Integration by parts gives

$$\int_\delta^\infty\frac{e^{-y}}{y}dy=-e^{-\delta}\ln\delta+\int_\delta^\infty e^{-y}\ln y\,dy\simeq\frac{E_e}{kT}-\gamma,$$

because the last integral tends to $-\gamma$, with $\gamma=0.577$ Euler's constant. The lower half gives the same form with $\sigma_p$ and $t_h$. Since $E_e=-kT\ln(\sigma_nvn_it_e)$, the full window is

$$E_w=-kT\ln\left(\sigma_n\sigma_pv^2n_i^2t_et_h\right)-2\gamma kT .$$

For a density $D_{it}$ per area and energy that is uniform over the window, and gate area $A$,

$$Q=qAD_{it}E_w,\qquad D_{it}=\frac{Q}{qAE_w}.$$

No frequency appears in $E_w$, so $Q$ is constant as the subtraction requires.

## A transistor with a 2 nm oxide

The example is a silicon transistor at 300 K with 2 nm of SiO$_2$, a gate of 10 µm × 1 µm, so $A=10^{-7}$ cm$^2$, and body doping $N_A=5\times10^{17}$ cm$^{-3}$. The pulse runs from $-1.50$ to $1.00$ V with 100 ns edges and $D=0.5$, at 0.1 and 1 MHz. Take $V_{FB}=-0.95$ V. Threshold requires a band bending $2\phi_F$, with $\phi_F=(kT/q)\ln(N_A/n_i)$, plus the oxide drop due to the depletion charge:

$$V_T=V_{FB}+2\phi_F+\frac{\sqrt{4\varepsilon_{\rm Si}qN_A\phi_F}}{C_{ox}}=0.192\ {\rm V},$$

with relative permittivities 11.7 and 3.9 for silicon and oxide. Each emission time is $100\times1.142/2.5=45.7$ ns.

With $\sigma_n=2\times10^{-15}$ cm$^2$, $\sigma_p=5\times10^{-16}$ cm$^2$, $v=10^7$ cm/s and $n_i=10^{10}$ cm$^{-3}$, the logarithmic term is 0.636 eV. The $\gamma$ term removes 0.030 eV, leaving $E_w=0.606$ eV. Integrating the trap rate equations with the same sharp emission interval gives 0.605 eV.

A more realistic calculation lets the surface Fermi level sweep continuously from $-q\phi_F$ to $q\phi_F$ and back, linearly in time, with capture and emission acting throughout. It gives 0.614 eV at both frequencies. The increase comes from capture near both ends of the emission interval. On the falling edge, early emission is undone by recapture of channel electrons, and late in the interval holes empty the trap before it can emit. The rising edge is the mirror image. At either end the capture rate is $\sigma vN_A$, with the cross-section of the carrier abundant there, and it falls by a factor $e$ in each time $\tau=t_ekT/(2q\phi_F)=1.29$ ns away from that end. On the falling edge, emission near the early end counts only if no channel electron is captured afterwards, and emission near the late end counts only if no hole has been captured before. For emission at a time $t$ from either end, the capture rate integrated over the side that matters is $\sigma vN_A\tau e^{-t/\tau}$, so for a trap that emits slowly compared with $\tau$ the lost time is

$$\int_0^\infty\left[1-\exp\left(-\sigma vN_A\tau e^{-t/\tau}\right)\right]dt=\tau\int_0^{\sigma vN_A\tau}\frac{1-e^{-y}}{y}dy .$$

This is 4.0 ns at the electron end and 2.3 ns at the hole end, together 14% of $t_e$. The useful time is then $t_{\rm eff}\approx0.86\,t_e$, and $-2kT\ln(t_{\rm eff}/t_e)$ accounts for the 7.8 meV difference. The sharp-interval formula is 1.3% low against this linear sweep.

For the leakage, take on each side of zero voltage a current proportional to $e^{|V|/s}-1$, with $s=0.35$ V, scaled to reach $I_L=2.00$ nA and $I_H=-0.15$ nA. The signs differ for a physical reason. At negative gate voltage, electrons tunnel from gate to body, and those that recombine there draw conventional current in at the body contact. Electrons that reach the source or drain first do not contribute to $I_g$. With a gate only 1 µm long these can be the majority, so $I_L$ is an assumed value on the high side, chosen to make the effect of leakage clear. At positive voltage, valence-band electrons that tunnel to the gate leave holes behind, which flow out. In this device that direct path opens only near 1.2 V, where the valence-band edge at the surface rises above the Fermi level of the gate. At 1.0 V only weaker paths remain, such as tunnelling through interface traps, so $I_H$ is an assumed value that illustrates a leakage of opposite sign. Without it, $q_e$ below would be $-147$ aC instead of $-136$ aC. Integrating the two exponentials gives

$$\langle I\rangle=\frac{1}{V_H-V_L}\left[I_L\left(s-\frac{|V_L|}{e^{|V_L|/s}-1}\right)+I_H\left(s-\frac{V_H}{e^{V_H/s}-1}\right)\right],$$

which is 0.246 nA. The mean of the end values is 0.925 nA, so

$$q_e=200\ {\rm ns}\times(0.2459-0.9250)\ {\rm nA}=-135.8\ {\rm aC}.$$

Synthetic currents were made with $D_{it}=5.00\times10^{10}$ cm$^{-2}$eV$^{-1}$ and the continuous-sweep window, for which the pumped charge is 491.6 aC. Adding the leakage gives 0.9606 nA at 0.1 MHz and 1.2808 nA at 1 MHz. Because 1 nA/MHz is 1000 aC,

$$Q_{\rm raw}=\frac{1.2808-0.9606}{0.9}\ \frac{\rm nA}{\rm MHz}=355.8\ {\rm aC}.$$

Converted with $E_w=0.606$ eV, this gives $3.67\times10^{10}$ cm$^{-2}$eV$^{-1}$, 27% below the value put in. A 51-point table of the static leakage, integrated by the trapezoidal rule, gives $q_e=-135.7$ aC. The corrected charge is $355.8+135.7=491.5$ aC, and

$$D_{it}=5.06\times10^{10}\ {\rm cm^{-2}eV^{-1}}=5.06\times10^{14}\ {\rm m^{-2}eV^{-1}}.$$

The remaining 1.3% excess is the window approximation, not leakage.

The lost charge corresponds to a density $|q_e|/(qAE_w)=1.4\times10^{10}$ cm$^{-2}$eV$^{-1}$. With the same pulse and leakage, a device with fewer traps than this would yield a negative density from the naive scheme.

## Changing the edges

Shortening the edges reduces $q_e$ in proportion, while the window grows logarithmically. With 10 ns edges and everything else held, $q_e$ becomes $-13.6$ aC and $E_w$ gains $2kT\ln10=0.119$ eV (the continuous-sweep window gains 0.110 eV). The formulas then put the leakage error of the naive scheme near 2% of the pumped charge. The limit is the time the channel electrons need to reach source and drain. Electrons left behind recombine in the body and imitate trap charge. For a 1 µm channel and a mobility of 300 cm$^2$/Vs, the diffusion time $L_{ch}^2q/(\mu kT)$ is 1.3 ns. Because electrons leave at both ends, the slowest part of their distribution decays $\pi^2$ times faster, in 0.13 ns. By this estimate 10 ns edges are still slow enough here, but the time grows as $L_{ch}^2$, so a longer channel soon loses the margin.

A second option scales both edges as $1/f$. The waveform then keeps its shape, and quasi-static leakage is independent of frequency. The window is not, since $t_et_h\propto f^{-2}$ gives

$$E_w(f)=E_w(f_2)-2kT\ln\frac{f_2}{f}.$$

Let $N=Q/(qA)$ be the number of pumped traps per area and $r=f_2/f_1$. Subtraction returns

$$\frac{f_2N(f_2)-f_1N(f_1)}{f_2-f_1}=N(f_2)+D_{it}\frac{2kT\ln r}{r-1}.$$

For $r=10$ and a uniform $D_{it}$ the excess in this sharp-interval estimate is equivalent to 13 meV, about 2% of the window, and most of it can be removed by calculation. It is larger if the density rises towards the ends of the window. If static leakage is the main difficulty and $D_{it}$ is nearly uniform, scaled edges are the more forgiving choice. Fixed edges keep the same traps in both measurements even when $D_{it}$ varies with energy, at the price of needing $q_e$.

## Current noise and the uncertainty of the density

Suppose one reading lasts $t_m$, and tunnelling electrons cross independently. The numbers crossing in the two directions are Poisson variables with a combined mean $\langle|I_g|\rangle t_m/q$, where the average is over the waveform. Variances add even though the currents subtract. Multiplying the count variance by $(q/t_m)^2$ and adding an instrument variance $\sigma_{\rm inst}^2$ gives

$$v=\sigma_{\rm inst}^2+\frac{q\langle|I_g|\rangle}{t_m}.$$

Opposing leakages may cancel in the mean current, but their noise does not. Noise of the pumping process itself is left out.

With $n_1$ and $n_2$ independent readings at the two frequencies, and an independently measured leakage table,

$$\sigma_Q^2=\frac{v_1/n_1+v_2/n_2}{(f_2-f_1)^2}+\sigma_e^2,\qquad \sigma_D=\frac{\sigma_Q}{qAE_w}.$$

Here $\sigma_e$ is the noise of $q_e$. For a table with $M$ equal intervals, the trapezoidal average minus half the sum of the end values has weight $1/M$ at each of the $M-1$ interior points and $1/(2M)-1/2=-(M-1)/(2M)$ at each end. The weights sum to zero, so a constant ammeter offset drops out. For equal point variance $v_s$,

$$\sigma_e^2=(t_r+t_f)^2v_s\left[\frac{M-1}{M^2}+\frac{(M-1)^2}{2M^2}\right]=(t_r+t_f)^2v_s\frac{M^2-1}{2M^2}.$$

A finer table reduces the integration error, but not this noise, which is dominated by the two end points. Repeated readings there would reduce it.

For a fixed total $n_1+n_2$, the first part of $\sigma_Q^2$ is least when moving one reading between frequencies changes nothing to first order, which means $v_1/n_1^2=v_2/n_2^2$, or $n_1:n_2=\sqrt{v_1}:\sqrt{v_2}$.

Take 1 pA rms instrument noise per 20 ms reading, with 25 readings at each frequency. Shot noise is 0.092 pA per reading at 0.1 MHz, so the total is 1.004 pA at both frequencies and an equal split is best. The subtraction contributes

$$\frac{\sqrt{(1.004^2+1.004^2)/25}\ {\rm pA}}{0.9\ {\rm MHz}}=0.316\ {\rm aC},$$

and the table, with one reading per point, contributes 0.142 aC. Together they give $\sigma_Q=0.346$ aC and

$$\sigma_D=3.6\times10^7\ {\rm cm^{-2}eV^{-1}}.$$

A simulation of 20,000 complete measurements, with Poisson electron counts, Gaussian instrument noise and a noisy table, gave a standard deviation of $3.57\times10^7$, against $3.56\times10^7$ from the formula. Three standard deviations are $1.1\times10^8$ cm$^{-2}$eV$^{-1}$. This is a noise floor, not an accuracy.

## What a third frequency can reveal

A reading at $f_3$ between the other two tests whether the current is linear in frequency. Form

$$R=I(f_3)-\frac{f_2-f_3}{f_2-f_1}I(f_1)-\frac{f_3-f_1}{f_2-f_1}I(f_2).$$

Any straight line gives $R=0$. The edge charge $q_e$ is part of the straight line, so a perfect fit says nothing about it.

Traps inside the oxide do bend the line. At depth $z$ their capture time is $\tau_0e^{z/\lambda}$. If they are counted when they respond within half a period, a volume density $n_b$ contributes, with $y=e^{-z/\lambda}/(2f\tau_0)$,

$$N_b=n_b\lambda\int_0^{1/(2f\tau_0)}\frac{1-e^{-y}}{y}dy\simeq n_b\lambda\left[\ln\frac{1}{2f\tau_0}+\gamma\right],$$

for an oxide thicker than the depth reached. The count grows by $n_b\lambda\ln r$ from $f_2$ down to $f_1$, and subtraction returns $N_b(f_2)-n_b\lambda\ln r/(r-1)$.

For a 3.1 eV barrier and half the free-electron mass, the decay length $\lambda=\hbar/(2\sqrt{2m\phi_b})$, with $\phi_b$ the barrier height, is 0.078 nm. With $n_b=10^{17}$ cm$^{-3}$ and $\tau_0=10^{-10}$ s, and with half a period as the response time, the subtraction error is about $-0.65$% of the interface-trap count. The time taken up by the edges changes this figure and the residual below somewhat. The estimate also uses the electron barrier alone. A pumped trap must capture a hole as well, and holes face a higher barrier, so the oxide-trap figures here are only rough. At $f_3=0.3$ MHz the residual is 2.29 pA against a noise of 0.26 pA, so the bend is visible. The larger effect is $N_b(f_2)$ itself, about $7\times10^9$ cm$^{-2}$ or 23% of the interface count. The subtraction keeps it, and it is read as interface traps.

## The result beside a real device

A density of some $10^{10}$ to $10^{11}$ cm$^{-2}$eV$^{-1}$ is a reasonable range for a good silicon–oxide interface, and a total gate leakage of order $10^{-2}$ A/cm$^2$ is plausible for a 2 nm oxide near these voltages. Both are rough figures, and leakage changes steeply with thickness. The example lets a leakage of this size flow through the body contact. Where source and drain collect most of the tunnelling electrons, the leakage at the body contact is smaller, and $q_e$ at first shrinks with it. If $I_H$ stayed the same, $q_e$ would change sign once less than about 8% of the assumed $I_L$ remained. With the surface potential held at its flat-band and threshold values, the oxide fields are 2.8 and 5.2 MV/cm. These are upper estimates and lie below a rough breakdown field of 10 MV/cm, though prolonged stress may still create traps. A doubtful assumption is that the cross-sections are known and constant. Raising both by a factor of 3 narrows the window and raises the extracted density by 10%. A device 10 K warmer than assumed has a window 3 to 4% smaller (3.3% if the band gap and thermal velocity are held fixed), so its density is underestimated by about that much. Real trap densities also vary with energy, and the result is then only approximately an average over the window, whose edges are not sharp.

Instrumental errors can also exceed the random uncertainty of 0.07% of the pumped charge. Lengthening the high level by $\delta t$ at both frequencies, at the expense of the low level, adds the charge $\delta t(I_H-I_L)$. For 1 ns this is $-0.44$%, and it too is linear in $f$. A low level 1 mV lower at $f_2$ than at $f_1$ gives $+0.56$% (the 0.66% in the output neglects the part of the period taken up by the edges), and a 0.1% leakage drift between the measurements gives about 0.2%. One unbalanced gate-charging edge in a 0.5 s average gives less than 0.20%. That bound, labelled "worst displacement-current error" in the output, assigns the whole charge $C_{ox}A(V_H-V_L)$ to the body contact. For the transistor itself the error is smaller, because part of the gate voltage drops in the silicon and source and drain supply the channel electrons. The capacitance of the gate pad and wiring to the body is not included and adds to it. If each of the 25 readings had its own unbalanced edge of the same sign, the error would be 25 times larger, so readings should span whole periods. For these settings, better timing, levels and knowledge of the window improve the density more than longer averaging does. The numerical output below lists the main values, and the program contains the remaining inputs.

## Computed values

```
gate area: 10 um2
oxide thickness: 2 nm
temperature: 300 K
body doping: 5e+17 cm-3
cross-sections n, p: 2.0e-15, 5.0e-16 cm2
thermal velocity, n_i: 1.0e+07 cm/s, 1.0e+10 cm-3
V_low, V_FB, V_T, V_high: -1.50, -0.95, 0.192, 1.00 V
f1, f2, f3: 0.1, 1.0, 0.3 MHz
edge time, duty: 100 ns, 0.50
emission time in each edge: 45.7 ns
window without gamma term: 0.6358 eV
window E_w, formula: 0.6059 eV
window, abrupt simulation: 0.6053 eV
window, continuous sweep at f1: 0.6137 eV
window, continuous sweep at f2: 0.6137 eV
static leakage low, high: 2.0000, -0.1500 nA
edge-averaged leakage: 0.2459 nA
constant part of leakage: 0.925 nA
mean leakage at f1, f2: 0.9114, 0.7892 nA
edge charge q_edge: -135.8 aC
edge charge from 51-point table: -135.7 aC
total current at f1, f2: 0.9606, 1.2808 nA
true pumped charge: 491.6 aC
raw subtraction charge: 355.8 aC
corrected charge: 491.5 aC
true D_it: 5e+10 cm-2 eV-1
raw D_it: 3.665e+10 cm-2 eV-1
corrected D_it: 5.063e+10 cm-2 eV-1
instrument noise, reading time: 1.0 pA, 20 ms
readings at each frequency: 25
noise per reading at f1, f2: 1.0042, 1.0037 pA
shot noise per reading at f1: 0.09211 pA
charge noise, subtraction: 0.3155 aC
charge noise, edge table: 0.142 aC
sigma of D_it, formula: 3.564e+07 cm-2 eV-1
sigma of D_it, Monte Carlo: 3.571e+07 cm-2 eV-1
three-sigma noise floor of D_it: 1.069e+08 cm-2 eV-1
best share of readings at f1: 0.5001
scaled edges: window excess: 13.23 meV
D_it change, cross-sections x3: 10.3 %
window change for +10 K: -3.26 %
charge error, 1 ns skew: -0.437 %
charge error, low level 1 mV lower at f2: 0.656 %
charge error, 0.1% leakage drift: 0.209 %
slow-trap density assumed: 1e+17 cm-3
slow-trap error relative to count at f2: -0.654 %
third-frequency residual, noise: 2.287, 0.258 pA
worst displacement-current error: 0.195 %
channel diffusion time: 1.29 ns
oxide field low, high: 2.75, 5.17 MV/cm
```
